**Diffusion-limited injection over an image-force barrier**

The program tests $J=qN_c\mu F e^{-\phi_B/kT}/[zK_1(z)]$, where $N_c$ is the effective band density, $\mu$ the band mobility, $F$ the field, $\phi_B$ the zero-field barrier, $z$ the image lowering divided by $kT$, and $K_1$ a modified Bessel function. It asserts agreement with direct quadrature in SI units and with a finite-difference solution of the drift-diffusion equation. Further assertions cover the image force, the barrier maximum, the Richardson flux, the strong-lowering width and the slope of a Schottky plot. A kinetic equation with thermalizing collisions is solved on a grid to test the diffusive and collision-free limits, and to show that the bridge between them is approximate. For the amorphous-silicon-like example, the Richardson current is $3.14\times10^{-8}$ A/cm² and the diffusion-limited current is $3.25\times10^{-9}$ A/cm². The output also gives estimates of tunnelling, trapped charge, back injection and parameter uncertainty.

## Numerical check

```python
# Result under test: diffusion-limited injection over an image-force barrier,
#   J = q Nc mu F exp(-phi_b/kT) / (z K1(z)),  z = sqrt(q^3 F/(4 pi eps))/kT.
# q: elementary charge; Nc: effective band density; mu: band mobility;
# F: applied field magnitude; phi_b: zero-field barrier; eps: permittivity;
# K1: modified Bessel function. The classical collision-free
# limit is the Richardson current; quantum reflection is not included.
# Reduced units: energy kT, length kT/(qF), speed sqrt(kT/m).
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import solve_banded
from scipy.optimize import minimize_scalar
from scipy.special import expit, k0, k1

q, kb, h, hbar = const.e, const.k, const.h, const.hbar
mass = const.m_e
temperature = 300.0
field = 1.0e7
barrier = 0.9 * q
eps_rel = 12.0
eps = eps_rel * const.epsilon_0
mobility = 5.0e-4
thickness = 100e-9
kt = kb * temperature


def band_density(temp):
    return 2 * (2 * np.pi * mass * kb * temp / h**2)**1.5


def reduced_lowering(f, temp):
    return np.sqrt(q**3 * f / (4 * np.pi * eps)) / (kb * temp)


def diffusion_current(f, temp):
    z_value = reduced_lowering(f, temp)
    return (q * band_density(temp) * mobility * f
            * np.exp(-barrier / (kb * temp)) / (z_value * k1(z_value)))


def band_edge(x, f):
    return barrier - q**2 / (16 * np.pi * eps * x) - q * f * x


def barrier_integral(f, temp, upper=60.0):
    length = kb * temp / (q * f)
    value = quad(lambda s: np.exp((band_edge(s * length, f) - barrier)
                                 / (kb * temp)),
                 0, upper, epsabs=0, epsrel=1e-9, limit=300)[0]
    return value * length


def quadrature_current(f, temp):
    diffusivity = mobility * kb * temp / q
    return (q * diffusivity * band_density(temp)
            * np.exp(-barrier / (kb * temp)) / barrier_integral(f, temp))


z = reduced_lowering(field, temperature)
lowering = z * kt
x_max = np.sqrt(q / (16 * np.pi * eps * field))
length_unit = kt / (q * field)
width = length_unit * z * k1(z) * np.exp(z)
nc = band_density(temperature)
v_richardson = np.sqrt(kt / (2 * np.pi * mass))
v_diffusion = mobility * kt / q / width
ratio = v_diffusion / v_richardson
j_diffusion = diffusion_current(field, temperature)
richardson_constant = 4 * np.pi * q * mass * kb**2 / h**3
j_richardson = (richardson_constant * temperature**2
                * np.exp(-(barrier - lowering) / kt))

# Image force from the charge induced on a conducting plane.
# Radius is measured in units of the charge-to-plane distance.
distance = 1e-9
surface_sum = quad(lambda s: s / (1 + s**2)**3, 0, np.inf)[0]
induced_force = q**2 * surface_sum / (4 * np.pi * eps * distance**2)
step = 1e-13
potential_force = (band_edge(distance + step, 0)
                   - band_edge(distance - step, 0)) / (2 * step)
assert abs(induced_force / potential_force - 1) < 1e-5

# Locate the barrier maximum without using its analytic position.
top = minimize_scalar(lambda s: -band_edge(s * 1e-9, field) / q,
                      bounds=(0.1, 20), method="bounded",
                      options={"xatol": 1e-9})
assert abs(top.x * 1e-9 / x_max - 1) < 1e-5
assert abs((barrier / q + top.fun) / (lowering / q) - 1) < 1e-7

# One-way flux from the occupied momentum states.
momentum = np.sqrt(2 * mass * kt)
forward = quad(lambda u: u * np.exp(-u**2), 0, np.inf)[0]
sideways = quad(lambda u: np.exp(-u**2), -np.inf, np.inf)[0]
flux_prefactor = q * 2 / h**3 * momentum**4 / mass * forward * sideways**2
assert abs(flux_prefactor / (richardson_constant * temperature**2) - 1) < 1e-8
assert abs(flux_prefactor / (q * nc * v_richardson) - 1) < 1e-8

# Direct quadrature in SI units against the Bessel formula.
for f_test in (1e6, field, 1e8):
    assert abs(quadrature_current(f_test, temperature)
               / diffusion_current(f_test, temperature) - 1) < 1e-7


def finite_difference_flux(z_value, n_points=5000):
    """Solve steady drift-diffusion directly for density, then read the flux."""
    a = z_value**2 / 4
    total = z_value + 10
    left = (total - np.sqrt(total**2 - z_value**2)) / 2
    x = np.geomspace(left, 18.0, n_points)
    dx = np.diff(x)
    xm = (x[1:] + x[:-1]) / 2
    slope = a / xm**2 - 1
    from_left = 1 / dx - slope / 2
    from_right = -1 / dx - slope / 2
    bands = np.zeros((3, n_points))
    rhs = np.zeros(n_points)
    bands[1, 0] = bands[1, -1] = 1
    rhs[0] = np.exp(a / left + left)
    bands[0, 2:] = from_right[1:]
    bands[1, 1:-1] = from_left[1:] - from_right[:-1]
    bands[2, :-2] = -from_left[:-1]
    density = solve_banded((1, 1), bands, rhs)
    flux = from_left * density[:-1] + from_right * density[1:]
    return np.median(flux)


for z_test in (0.5, z, 6.0):
    expected = 1 / (z_test * k1(z_test))
    assert abs(finite_difference_flux(z_test) / expected - 1) < 2e-3

# Strong-lowering limit, from quadrature of the scaled barrier.
z_large = 40.0
scaled_width = quad(lambda s: np.exp(z_large - z_large**2 / (4 * s) - s),
                    0, 100, points=[20], epsabs=0, epsrel=1e-9,
                    limit=300)[0]
saddle_width = z_large / 2 * np.sqrt(2 * np.pi / z_large)
assert abs((scaled_width / saddle_width - 1) * 8 * z_large / 3 - 1) < 0.03

# Slope of a Schottky plot from numerical currents.
schottky_slope = 2 / z + k0(z) / k1(z)
f_low, f_high = field * 0.999, field * 1.001
numeric_slope = (np.log(quadrature_current(f_high, temperature)
                        / quadrature_current(f_low, temperature))
                 / (reduced_lowering(f_high, temperature)
                    - reduced_lowering(f_low, temperature)))
assert abs(numeric_slope / schottky_slope - 1) < 1e-5


def next_collision(x, v, weight, row, n_rows, tau, s_grid, a):
    """Follow free flights to a collision or to collection on the right."""
    n_grid = len(s_grid)
    spacing = s_grid[1] - s_grid[0]
    kernel = np.zeros(n_rows * n_grid)
    collected = np.zeros(n_rows)
    dt = min(tau / 10, 0.02)
    survive = np.exp(-dt / tau)
    for _ in range(int(np.ceil(12 * tau / dt))):
        x = x + v * dt / 2
        right = x > s_grid[-1]**2
        collected += np.bincount(row[right], weight[right], minlength=n_rows)
        keep = (x > s_grid[0]**2) & ~right
        x, v, weight, row = x[keep], v[keep], weight[keep], row[keep]
        if x.size == 0:
            break
        place = (np.sqrt(x) - s_grid[0]) / spacing
        cell = np.minimum(place.astype(int), n_grid - 2)
        part = place - cell
        deposit = weight * (1 - survive)
        index = row * n_grid + cell
        kernel += np.bincount(index, deposit * (1 - part), minlength=kernel.size)
        kernel += np.bincount(index + 1, deposit * part, minlength=kernel.size)
        weight = weight * survive
        v = v + (1 - a / x**2) * dt
        x = x + v * dt / 2
    return kernel.reshape(n_rows, n_grid), collected


def kinetic_transmission(z_value, speed_ratio):
    """Net crossing fraction when each collision restores a thermal velocity."""
    a = z_value**2 / 4
    total = z_value + 6
    root = np.sqrt(total**2 - z_value**2)
    s_grid = np.linspace(np.sqrt((total - root) / 2),
                         np.sqrt((total + root) / 2), 400)
    reduced_width = z_value * k1(z_value) * np.exp(z_value)
    tau = speed_ratio * reduced_width / np.sqrt(2 * np.pi)
    v = -4.5 + 9.0 * (np.arange(60) + 0.5) / 60
    thermal = np.exp(-v**2 / 2)
    thermal /= thermal.sum()
    n_grid = len(s_grid)
    kernel, collected = next_collision(
        np.repeat(s_grid**2, len(v)), np.tile(v, n_grid),
        np.tile(thermal, n_grid), np.repeat(np.arange(n_grid), len(v)),
        n_grid, tau, s_grid, a)
    arrival = np.linalg.solve(np.eye(n_grid) - kernel, collected)
    speed = 6.0 * (np.arange(200) + 0.5) / 200
    flux_weight = speed * np.exp(-speed**2 / 2)
    flux_weight /= flux_weight.sum()
    start_kernel, start_collected = next_collision(
        np.full(400, z_value / 2), np.r_[speed, -speed],
        np.r_[flux_weight, flux_weight], np.repeat([0, 1], 200),
        2, tau, s_grid, a)
    probability = start_kernel @ arrival + start_collected
    return probability[0] - probability[1]


# Kinetic tests: diffusive limit, ballistic limit and the rough bridge.
kinetic_ratios = [0.05, ratio, 1.0, 20.0]
kinetic_values = [kinetic_transmission(z, r) for r in kinetic_ratios]
kinetic_strong = kinetic_transmission(6.0, 0.05)
# Finite path length and interpolation error permit several percent here.
assert abs(kinetic_values[0] / 0.05 - 1) < 0.08
assert abs(kinetic_strong / 0.05 - 1) < 0.08
assert 0.9 < kinetic_values[-1] <= 1.01
assert np.all(np.diff(kinetic_values) > 0)
# The bridge is a rough estimate, not an exact kinetic law.
for r, value in zip(kinetic_ratios, kinetic_values):
    assert abs(value - r / (1 + r)) < 0.15

# Semiclassical lengths and speeds.
collision_time = mobility * mass / q
mean_speed = np.sqrt(8 * kt / (np.pi * mass))
free_path = mean_speed * collision_time
assert abs(ratio / (np.pi * free_path / (2 * width)) - 1) < 1e-10
wave_path = mass * mean_speed * free_path / hbar
critical_mobility = v_richardson * width * q / kt

# Size barrier tunnelling in the collision-free limit by a WKB estimate.
nodes, node_weights = np.polynomial.legendre.leggauss(200)
theta = np.pi * nodes / 2
angle_weights = np.pi * node_weights / 2
stiffness = 2 * np.sqrt(2 * mass * kt) * length_unit / hbar


def tunnel_exponent(depth):
    total = z + depth
    half = np.sqrt(total**2 - z**2) / 2
    x = total / 2 + half * np.sin(theta)
    return stiffness * np.sum(angle_weights * half**2
                              * np.cos(theta)**2 / np.sqrt(x))


barrier_frequency = np.sqrt(2 * q * field / (x_max * mass))
top_exponent = 2 * np.pi * kt / (hbar * barrier_frequency)
assert abs(tunnel_exponent(1e-3) / (top_exponent * 1e-3) - 1) < 0.01
below = quad(lambda d: np.exp(d) * expit(-tunnel_exponent(d)),
             0, (barrier - lowering) / kt, limit=200)[0]
above = quad(lambda e: np.exp(-e) * expit(top_exponent * e), 0, 60)[0]
tunnel_factor = below + above

# Other neglected effects for the example's own parameters.
near_distance = 0.3e-9
near_share = (barrier_integral(field, temperature,
                               near_distance / length_unit)
              / barrier_integral(field, temperature))
trap_density = 1e22
trap_field = q * trap_density * thickness / eps
trap_factor = diffusion_current(field - trap_field / 2, temperature) / j_diffusion
alternative_nc = 2e26
hot_temperature = 350.0
j_hot = diffusion_current(hot_field := field, hot_temperature)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Temperature", temperature, "K")
show("Zero-field barrier", barrier / q, "eV")
show("Relative permittivity", eps_rel)
show("Band mobility", mobility * 1e4, "cm2/Vs")
show("Band mass / free mass", mass / const.m_e)
show("Applied field", field / 1e8, "MV/cm")
show("Film thickness", thickness * 1e9, "nm")
show("Thermal energy", kt / q, "eV")
show("Band density Nc", nc / 1e6, "cm^-3")
show("Barrier maximum position", x_max * 1e9, "nm")
show("Barrier lowering", lowering / q, "eV")
show("Reduced lowering z", z)
show("Bessel product z K1(z)", z * k1(z))
show("Effective width W", width * 1e9, "nm")
show("Saddle estimate of W", x_max * np.sqrt(2 * np.pi / z) * 1e9, "nm")
show("Collision time", collision_time * 1e15, "fs")
show("Equivalent mean free path", free_path * 1e9, "nm")
show("Thermal wave number times path", wave_path)
show("Richardson velocity", v_richardson, "m/s")
show("Diffusion velocity", v_diffusion, "m/s")
show("Velocity ratio r", ratio)
show("Richardson constant", richardson_constant / 1e4, "A/cm2/K2")
show("Richardson current", j_richardson / 1e4, "A/cm2")
show("Diffusion-limited current", j_diffusion / 1e4, "A/cm2")
show("Diffusion-limited current in SI", j_diffusion, "A/m2")
show("Richardson / diffusion current", j_richardson / j_diffusion)
show("Rough bridge current", j_richardson * ratio / (1 + ratio) / 1e4, "A/cm2")
show("Kinetic current", j_richardson * kinetic_values[1] / 1e4, "A/cm2")
show("Mobility at r = 1", critical_mobility * 1e4, "cm2/Vs")
show("Simple drift form / full diffusion", z * k1(z) * np.exp(z))
show("Schottky slope relative to ballistic", schottky_slope)
show("False relative permittivity", eps_rel / schottky_slope**2)
for r, value in zip(kinetic_ratios, kinetic_values):
    print(f"Kinetic crossing: r={r:.4g}, fraction={value:.4f}, "
          f"bridge={r / (1 + r):.4f}")
show("Kinetic fraction at z=6, r=0.05", kinetic_strong)
show("Ballistic tunnelling factor (WKB)", tunnel_factor)
show("Occupation at barrier top", np.exp(-(barrier - lowering) / kt))
show("Drift speed / mean thermal speed", mobility * field / mean_speed)
show("Field energy per free path", field * free_path, "eV")
show("Near-metal distance tested", near_distance * 1e9, "nm")
show("Share of W integral in that distance", near_share)
show("Rough trapped-charge density", trap_density / 1e6, "cm^-3")
show("Field change across film from traps", trap_field / 1e8, "MV/cm")
show("Current factor, half that field lost", trap_factor)
show("Back-injection factor exp(-qFL/kT)", np.exp(-q * field * thickness / kt))
show("Current factor for 0.05 eV lower barrier", np.exp(0.05 * q / kt))
show("Alternative rough Nc", alternative_nc / 1e6, "cm^-3")
show("Current factor for alternative Nc", alternative_nc / nc)
show("Higher operating temperature", hot_temperature, "K")
show("Diffusion current at that temperature", j_hot / 1e4, "A/cm2")
print("all tests passed")
```

Printed output:

```
Temperature: 300 K
Zero-field barrier: 0.9 eV
Relative permittivity: 12
Band mobility: 5 cm2/Vs
Band mass / free mass: 1
Applied field: 0.1 MV/cm
Film thickness: 100 nm
Thermal energy: 0.02585 eV
Band density Nc: 2.509e+19 cm^-3
Barrier maximum position: 1.732 nm
Barrier lowering: 0.03464 eV
Reduced lowering z: 1.34
Bessel product z K1(z): 0.47
Effective width W: 4.64 nm
Saddle estimate of W: 3.751 nm
Collision time: 2.843 fs
Equivalent mean free path: 0.3059 nm
Thermal wave number times path: 0.2843
Richardson velocity: 2.69e+04 m/s
Diffusion velocity: 2786 m/s
Velocity ratio r: 0.1035
Richardson constant: 120.2 A/cm2/K2
Richardson current: 3.138e-08 A/cm2
Diffusion-limited current: 3.249e-09 A/cm2
Diffusion-limited current in SI: 3.249e-05 A/m2
Richardson / diffusion current: 9.657
Rough bridge current: 2.944e-09 A/cm2
Kinetic current: 3.123e-09 A/cm2
Mobility at r = 1: 48.29 cm2/Vs
Simple drift form / full diffusion: 1.795
Schottky slope relative to ballistic: 2.245
False relative permittivity: 2.382
Kinetic crossing: r=0.05, fraction=0.0480, bridge=0.0476
Kinetic crossing: r=0.1035, fraction=0.0995, bridge=0.0938
Kinetic crossing: r=1, fraction=0.5727, bridge=0.5000
Kinetic crossing: r=20, fraction=0.9694, bridge=0.9524
Kinetic fraction at z=6, r=0.05: 0.04892
Ballistic tunnelling factor (WKB): 1.045
Occupation at barrier top: 2.901e-15
Drift speed / mean thermal speed: 0.04647
Field energy per free path: 0.003059 eV
Near-metal distance tested: 0.3 nm
Share of W integral in that distance: 0.0008354
Rough trapped-charge density: 1e+16 cm^-3
Field change across film from traps: 0.01508 MV/cm
Current factor, half that field lost: 0.8896
Back-injection factor exp(-qFL/kT): 1.588e-17
Current factor for 0.05 eV lower barrier: 6.918
Alternative rough Nc: 2e+20 cm^-3
Current factor for alternative Nc: 7.97
Higher operating temperature: 350 K
Diffusion current at that temperature: 5.137e-07 A/cm2
all tests passed
```
